# Why transmission-line intercepts mislead when the sheet under contacts is modified: verification in Python

```python
"""
Result under test: transmission-line data whose sheet resistance differs under
the contacts are exactly linear in the gap, but the standard intercept reading
returns  rho_std / rho = alpha * coth(u)**2  and  L_x / L_k = alpha * coth(u).

Symbols (ohm, micrometre):
  W        width of layer and contacts       d     contact length
  R_s      sheet resistance in the gap       R_k   sheet resistance under metal
  rho      specific contact resistivity      alpha = R_k / R_s
  L_k      sqrt(rho / R_k), true transfer length;  u = d / L_k
  L_x      half the magnitude of the horizontal intercept
  rho_std  R_s * L_x**2, the long-contact reading
  rho_fit  reading that keeps the finite contact length but assumes R_k = R_s

The data come from a resistor network of contact, gap and contact.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.optimize import brentq

W = 100.0
R_s = 100.0
rho_true = 100.0
gaps = np.array([5.0, 10.0, 20.0, 40.0])
UM2_TO_CM2 = 1.0e-8


def network(R_k, rho, d, gap, n_contact=2000, n_gap=100):
    """Solve the network with the metals at 1 V and 0 V.
    Return total, end, interface-loss and sheet-loss resistances."""
    h = d / n_contact
    edge_contact = np.full(n_contact, W / (R_k * h))
    edge_gap = np.full(n_gap, W * n_gap / (R_s * gap))
    edges = np.concatenate([edge_contact, edge_gap, edge_contact])
    n_nodes = edges.size + 1
    vertical = np.full(n_contact + 1, W * h / rho)
    vertical[[0, -1]] *= 0.5
    to_first = np.zeros(n_nodes)
    to_second = np.zeros(n_nodes)
    to_first[:n_contact + 1] = vertical
    to_second[-(n_contact + 1):] = vertical
    diagonal = to_first + to_second
    diagonal[:-1] += edges
    diagonal[1:] += edges
    bands = np.zeros((3, n_nodes))
    bands[0, 1:] = -edges
    bands[1] = diagonal
    bands[2, :-1] = -edges
    volt = solve_banded((1, 1), bands, to_first)
    current = np.sum(to_first * (1.0 - volt))
    interface = np.sum(to_first * (1.0 - volt)**2) / current**2
    drops = np.diff(volt[:n_contact + 1])
    sheet = np.sum(edge_contact * drops**2) / current**2
    return 1.0 / current, (1.0 - volt[0]) / current, interface, sheet


def read_line(R_k, rho, d):
    """Fit a straight line to network data and apply the standard readings."""
    totals = np.array([network(R_k, rho, d, gap)[0] for gap in gaps])
    slope, intercept = np.polyfit(gaps, totals, 1)
    residual = np.max(np.abs(totals - slope * gaps - intercept))
    sheet_fit = slope * W
    L_x = intercept / slope / 2.0
    lam = brentq(lambda x: x / np.tanh(d / x) - L_x,
                 1e-6 * L_x, 1.01 * L_x, xtol=1e-13)
    return dict(totals=totals, slope=slope, R_c=intercept / 2.0,
                sheet=sheet_fit, L_x=L_x, residual=residual,
                rho_std=sheet_fit * L_x**2, rho_fit=sheet_fit * lam**2)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Relative network error is of order (h / L_k)**2, at most about 1e-4 here.
TOL = 1.0e-4

# Line, intercept errors, end resistance and loss shares in varied cases.
for R_k in (25.0, 50.0, 200.0, 400.0):
    for d in (0.5, 2.0, 5.0):
        alpha = R_k / R_s
        L_k = np.sqrt(rho_true / R_k)
        u = d / L_k
        fit = read_line(R_k, rho_true, d)
        _, R_e, loss_i, loss_s = network(R_k, rho_true, d, 10.0)
        assert fit["residual"] < 1e-5
        assert close(fit["sheet"], R_s, 1e-6)
        assert close(fit["R_c"], R_k * L_k / W / np.tanh(u), TOL)
        assert close(R_e, R_k * L_k / W / np.sinh(u), 5 * TOL)
        assert close(fit["L_x"] / L_k, alpha / np.tanh(u), TOL)
        assert close(fit["rho_std"] / rho_true, alpha / np.tanh(u)**2, TOL)
        assert close(loss_i + loss_s, fit["R_c"], TOL)
        share = 0.5 * (1.0 + 2.0 * u / np.sinh(2.0 * u))
        assert close(loss_i / (loss_i + loss_s), share, TOL)
        low, high = sorted([rho_true, alpha * rho_true])
        assert low < fit["rho_fit"] < high

# Main case, opposite case, and a different contact with nearly the same line.
R_k_main, d_main = 25.0, 10.0
L_main = np.sqrt(rho_true / R_k_main)
main = read_line(R_k_main, rho_true, d_main)
main_loss = network(R_k_main, rho_true, d_main, 10.0)
R_k_high = 400.0
high_case = read_line(R_k_high, rho_true, d_main)
assert close(main["rho_std"] / rho_true, R_k_main / R_s, 1e-3)
assert close(high_case["rho_std"] / rho_true, R_k_high / R_s, 1e-3)
R_k_twin, rho_twin = 100.0, 25.0
twin = read_line(R_k_twin, rho_twin, d_main)
twin_difference = np.max(np.abs(main["totals"] - twin["totals"]))
assert twin_difference < 2e-4

# Short-contact limit of the reading that keeps the finite length.
d_tiny = 0.2
tiny = read_line(R_k_main, rho_true, d_tiny)
shift_tiny = tiny["rho_fit"] - rho_true
shift_formula = (R_k_main - R_s) * d_tiny**2 / 3.0
assert close(shift_tiny, shift_formula, 0.01)

# Sensitivity near equal sheets equals the ratio of the two losses.
d_sens, step = 1.0, 0.01
plus = read_line(R_s * np.exp(step), rho_true, d_sens)["rho_fit"]
minus = read_line(R_s * np.exp(-step), rho_true, d_sens)["rho_fit"]
sensitivity = np.log(plus / minus) / (2.0 * step)
_, _, sens_i, sens_s = network(R_s, rho_true, d_sens, 10.0)
assert close(sensitivity, sens_s / sens_i, 1e-3)

# Accidental cancellation in the long-contact reading.
d_cancel = L_main * np.arctanh(np.sqrt(R_k_main / R_s))
cancel = read_line(R_k_main, rho_true, d_cancel)
assert close(cancel["rho_std"], rho_true, TOL)
assert close(cancel["L_x"], np.sqrt(R_k_main / R_s) * L_main, TOL)

# Recovery of the true parameters from front and end resistance.
d_cure = 1.0
cure = read_line(R_k_main, rho_true, d_cure)
R_e_cure = network(R_k_main, rho_true, d_cure, 10.0)[1]
u_cure = np.arccosh(cure["R_c"] / R_e_cure)
L_cure = d_cure / u_cure
R_k_cure = W * cure["R_c"] * np.tanh(u_cure) / L_cure
rho_cure = R_k_cure * L_cure**2
assert close(L_cure, L_main, TOL)
assert close(R_k_cure, R_k_main, 5 * TOL)
assert close(rho_cure, rho_true, 5 * TOL)

print(f"Width W = {W:.0f} um; gap sheet R_s = {R_s:.0f} ohm/sq")
print(f"True rho = {rho_true:.0f} ohm um^2 = "
      f"{rho_true * UM2_TO_CM2:.2e} ohm cm^2")
print(f"MAIN: R_k = {R_k_main:.0f} ohm/sq, d = {d_main:.0f} um, "
      f"alpha = {R_k_main / R_s:.2f}")
print(f"True transfer length L_k = {L_main:.3f} um; "
      f"u = {d_main / L_main:.3f}")
for gap, total in zip(gaps, main["totals"]):
    print(f"  gap {gap:.0f} um: total resistance {total:.4f} ohm")
print(f"Fitted slope = {main['slope']:.5f} ohm/um; "
      f"fitted sheet = {main['sheet']:.3f} ohm/sq")
print(f"Vertical intercept = {2 * main['R_c']:.4f} ohm; "
      f"R_c = {main['R_c']:.4f} ohm")
print(f"Horizontal intercept = {-2 * main['L_x']:.4f} um; "
      f"L_x = {main['L_x']:.4f} um")
print(f"Largest fit residual below 1e-5 ohm: {main['residual'] < 1e-5}")
print(f"rho_std = {main['rho_std']:.3f} ohm um^2 = "
      f"{main['rho_std'] * UM2_TO_CM2:.3e} ohm cm^2")
print(f"rho_std/rho = {main['rho_std'] / rho_true:.4f}; "
      f"L_x/L_k = {main['L_x'] / L_main:.4f}")
print(f"rho_fit (finite length kept) = {main['rho_fit']:.3f} ohm um^2")
print(f"Interface loss = {main_loss[2]:.4f} ohm; "
      f"buried-sheet loss = {main_loss[3]:.4f} ohm")
print(f"OPPOSITE: R_k = {R_k_high:.0f} ohm/sq, d = {d_main:.0f} um, "
      f"L_k = {np.sqrt(rho_true / R_k_high):.3f} um")
print(f"  L_x = {high_case['L_x']:.3f} um; "
      f"rho_std = {high_case['rho_std']:.1f} ohm um^2")
print(f"TWIN: R_k = {R_k_twin:.0f} ohm/sq, rho = {rho_twin:.0f} ohm um^2, "
      f"L_k = {np.sqrt(rho_twin / R_k_twin):.3f} um")
print(f"  Largest difference from main data = {twin_difference:.0e} ohm")
print("LENGTH SERIES, R_k = 25 ohm/sq:" if R_k_main == 25.0
      else "LENGTH SERIES:")
for d in (4.0, 2.0, 1.0, 0.5):
    row = read_line(R_k_main, rho_true, d)
    print(f"  d = {d:.1f} um: L_x = {row['L_x']:.4f} um, "
          f"rho_std = {row['rho_std']:.2f}, "
          f"rho_fit = {row['rho_fit']:.2f} ohm um^2")
print(f"Cancellation length = {d_cancel:.4f} um; "
      f"rho_std = {cancel['rho_std']:.2f} ohm um^2; "
      f"L_x = {cancel['L_x']:.4f} um")
print(f"Short limit, d = {d_tiny:.1f} um: rho_fit - rho = "
      f"{shift_tiny:.3f}, formula {shift_formula:.3f} ohm um^2")
print(f"Sensitivity at alpha = 1, d = {d_sens:.0f} um: "
      f"{sensitivity:.4f}; loss ratio = {sens_s / sens_i:.4f}")
print(f"CURE at d = {d_cure:.0f} um: R_c = {cure['R_c']:.4f} ohm, "
      f"R_e = {R_e_cure:.4f} ohm")
print(f"  R_c/R_e = {cure['R_c'] / R_e_cure:.4f}; u = {u_cure:.4f}; "
      f"L_k = {L_cure:.3f} um")
print(f"  Recovered R_k = {R_k_cure:.2f} ohm/sq; "
      f"rho = {rho_cure:.2f} ohm um^2")
print("success")
```

Printed output:

```
Width W = 100 um; gap sheet R_s = 100 ohm/sq
True rho = 100 ohm um^2 = 1.00e-06 ohm cm^2
MAIN: R_k = 25 ohm/sq, d = 10 um, alpha = 0.25
True transfer length L_k = 2.000 um; u = 5.000
  gap 5 um: total resistance 6.0001 ohm
  gap 10 um: total resistance 11.0001 ohm
  gap 20 um: total resistance 21.0001 ohm
  gap 40 um: total resistance 41.0001 ohm
Fitted slope = 1.00000 ohm/um; fitted sheet = 100.000 ohm/sq
Vertical intercept = 1.0001 ohm; R_c = 0.5000 ohm
Horizontal intercept = -1.0001 um; L_x = 0.5000 um
Largest fit residual below 1e-5 ohm: True
rho_std = 25.005 ohm um^2 = 2.500e-07 ohm cm^2
rho_std/rho = 0.2500; L_x/L_k = 0.2500
rho_fit (finite length kept) = 25.005 ohm um^2
Interface loss = 0.2502 ohm; buried-sheet loss = 0.2498 ohm
OPPOSITE: R_k = 400 ohm/sq, d = 10 um, L_k = 0.500 um
  L_x = 2.000 um; rho_std = 400.0 ohm um^2
TWIN: R_k = 100 ohm/sq, rho = 25 ohm um^2, L_k = 0.500 um
  Largest difference from main data = 1e-04 ohm
LENGTH SERIES, R_k = 25 ohm/sq:
  d = 4.0 um: L_x = 0.5187 um, rho_std = 26.90, rho_fit = 26.90 ohm um^2
  d = 2.0 um: L_x = 0.6565 um, rho_std = 43.10, rho_fit = 42.72 ohm um^2
  d = 1.0 um: L_x = 1.0820 um, rho_std = 117.07, rho_fit = 77.42 ohm um^2
  d = 0.5 um: L_x = 2.0415 um, rho_std = 416.77, rho_fit = 93.89 ohm um^2
Cancellation length = 1.0986 um; rho_std = 100.00 ohm um^2; L_x = 1.0000 um
Short limit, d = 0.2 um: rho_fit - rho = -0.997, formula -1.000 ohm um^2
Sensitivity at alpha = 1, d = 1 um: 0.2891; loss ratio = 0.2891
CURE at d = 1 um: R_c = 1.0820 ohm, R_e = 0.9595 ohm
  R_c/R_e = 1.1276; u = 0.5000; L_k = 2.000 um
  Recovered R_k = 25.00 ohm/sq; rho = 100.00 ohm um^2
success
```
